# Barrier shift from one displaced ionic plane near a metal contact

## Definitions and conventions

A metal fills $z<0$ and a semiconductor fills $z>0$. The contact is periodic in the lateral directions, with cell area $A$. One ionic plane of the semiconductor, holding one ion per lateral cell, moves by $u$ along the normal. Positive $u$ points away from the metal. The move is the same in every lateral cell, all other ions are clamped, and the electrons relax.

- $e>0$ is the elementary charge.
- $Z^*$ is the $zz$ component of the Born charge number of the ion. It measures the polarization caused by a displacement at fixed macroscopic field.
- $\varepsilon_\infty$ is the $zz$ component of the relative dielectric constant with clamped ions.
- $E_F$ is the Fermi level of the metal; $E_c$ and $E_v$ are the band edges of the semiconductor.
- $\Phi_n=E_c-E_F$ and $\Phi_p=E_F-E_v$ are the barriers for electrons and holes.

The semiconductor is assumed to have no spontaneous polarization along the normal, so its bands are flat when the displacement field $D$ vanishes. The barriers are read in this state, with the edges taken deep enough that the atomic structure of the contact is no longer felt. In a doped sample this depth must still be short against the depletion width.

A plane is called bulk-like if the force on it responds to a macroscopic field as in the infinite crystal. To first order in $u$, the result for such a plane is

$$\Delta\Phi_n=-\frac{e^2Z^*u}{\varepsilon_0\varepsilon_\infty A},\qquad \Delta\Phi_p=-\Delta\Phi_n. \tag{1}$$

A cation plane ($Z^*>0$) that moves toward the metal raises the electron barrier. In practical units $e/\varepsilon_0=18.095$ V nm, so with $u$ in nm and $A$ in nm² the shift in eV is $-18.095\,Z^*u/(\varepsilon_\infty A)$.

## The barrier shift as a change of voltage

Place a thin plate in the vacuum beyond the far surface of the semiconductor, with charge $Q$ per lateral cell. The metal supplies this charge and keeps $-Q$. The semiconductor has no free carriers. Let $G(Q,u)$ be the energy per lateral cell with the electrons relaxed.

Raising $Q$ by $e$ takes an electron of energy $-e\phi_{\rm plate}$ from the plate and puts it into the metal at $E_F$. The energy rises by $E_F+e\phi_{\rm plate}$, so the voltage conjugate to $Q$ is

$$V=\frac{\partial G}{\partial Q}=\phi_{\rm plate}+\frac{E_F}{e}.$$

With $F=-\partial G/\partial u$ for the normal force on the ion of the plane,

$$dG=V\,dQ-F\,du. \tag{2}$$

At $Q=0$ there is no field in the vacuum, and Gauss's law gives $D=0$ in the semiconductor. The displacement changes the charge density near the moved plane. Farther out no macroscopic field arises, so the density there stays as it was and its potential changes by a constant. This constant is the same in the deep semiconductor, at its outer surface and at the plate. The deep band edges follow it with the electron's charge $-e$:

$$\Delta\Phi_n=-e\left(\frac{\partial V}{\partial u}\right)_{Q=0}u. \tag{3}$$

Both edges move together, so the gap $\Phi_n+\Phi_p$ is unchanged. This gives the second part of (1).

## From the voltage to a force

The mixed second derivatives of $G$ are equal. From (2), $\partial^2G/\partial u\,\partial Q=\partial V/\partial u$ and $\partial^2G/\partial Q\,\partial u=-\partial F/\partial Q$, hence

$$\left(\frac{\partial V}{\partial u}\right)_Q=-\left(\frac{\partial F}{\partial Q}\right)_u. \tag{4}$$

The voltage produced by a moved plane is thus known once the force produced by a charged plate is known.

A positive plate on the far side makes a field that points toward the metal. Gauss's law gives $D=-Q/A$. The lateral average of the potential depends on $z$ alone, so the macroscopic field has no lateral component, and

$$E=\frac{D}{\varepsilon_0\varepsilon_\infty}=-\frac{Q}{\varepsilon_0\varepsilon_\infty A}. \tag{5}$$

The clamped-ion constant appears because the derivative in (4) is taken at fixed ionic positions.

The force in this field follows from the infinite crystal. Let $H(u,E)$ be the electric enthalpy per primitive cell of volume $\Omega$, with the chosen sublattice displaced by $u$ in every cell. Then

$$dH=-F\,du-\Omega P\,dE .$$

Equality of mixed derivatives gives

$$\left(\frac{\partial F}{\partial E}\right)_u=\Omega\left(\frac{\partial P}{\partial u}\right)_E\equiv eZ^*. \tag{6}$$

The right side is the definition of the Born charge. The left side, taken at $u=0$, is the force response of each ion in a uniform field. It therefore also applies to the ions of a single bulk-like plane, and $F=F_0+eZ^*E$ to first order in $E$, with $F_0$ independent of $E$.

Insert (5):

$$\frac{\partial F}{\partial Q}=eZ^*\frac{\partial E}{\partial Q}=-\frac{eZ^*}{\varepsilon_0\varepsilon_\infty A}.$$

The minus sign in (4) turns this into

$$\left(\frac{\partial V}{\partial u}\right)_Q=+\frac{eZ^*}{\varepsilon_0\varepsilon_\infty A}, \tag{7}$$

and (3) gives (1). If the ions were rigid point charges in vacuum, $Z^*$ would be the ionic charge and $\varepsilon_\infty=1$. Equation (7) would then be the potential step of a plain dipole layer with moment $eZ^*u$ per area $A$.

## The same step from the polarization

A second route shows where the screening acts. Let equivalent planes follow each other at spacing $d$, and let them carry displacements $u_j$ that vary slowly from plane to plane and vanish at both ends of a bulk-like region. Write $u(z)$ for the smooth function through the $u_j$. With one ion per volume $Ad$, the change of polarization is

$$P=\varepsilon_0(\varepsilon_\infty-1)E+\frac{eZ^*u(z)}{Ad}.$$

At flat band $D=\varepsilon_0E+P=0$, so

$$\varepsilon_0\varepsilon_\infty E+\frac{eZ^*u(z)}{Ad}=0,\qquad E=-\frac{eZ^*u(z)}{\varepsilon_0\varepsilon_\infty Ad}.$$

The potential rises across the region by

$$\Delta V=-\int E\,dz=\frac{eZ^*}{\varepsilon_0\varepsilon_\infty A}\int\frac{u(z)}{d}\,dz=\frac{eZ^*}{\varepsilon_0\varepsilon_\infty A}\sum_ju_j. \tag{8}$$

To first order the step is also a sum $\sum_jw_ju_j$. Bulk-like planes related by a lattice translation have the same weight $w$. Comparison with (8) gives $w=eZ^*/(\varepsilon_0\varepsilon_\infty A)$. This weight belongs to each single plane, so the slow variation was needed to find it and not to use it.

The metal does not screen the step. Its surface charge would have to end a field, and at $D=0$ none reaches it from the moved plane. Pinning of the Fermi level by interface states does not remove the step either, because the dipole lies on the semiconductor side of those states.

## Several planes, and relaxation

For several bulk-like planes the contributions add:

$$\Delta\Phi_n=-\frac{e^2}{\varepsilon_0\varepsilon_\infty A}\sum_jZ_j^*u_j. \tag{9}$$

If all ions of a crystal move together at zero field, its polarization does not change, since a neutral body is merely translated. The Born charges of a primitive cell therefore sum to zero. In a binary compound with one ion of each kind per cell, the anion has $-Z^*$. Two consequences follow for a plane that holds both ions:

- If the whole plane moves rigidly, the shift is zero.
- If the anions follow the cations by a fraction $x$, the sum in (9) is $Z^*u-Z^*xu$, and the shift is $(1-x)$ times that of (1).

When other ions relax, their displacements enter through the sum in (9) and the prefactor keeps $\varepsilon_\infty$. Replacing it by the static constant as well would count the lattice response twice.

If only a fraction $c$ of the ions in the plane moves, each moved ion contributes equally to the lateral mean of the potential. The mean shift is $c$ times (1). It describes the local barrier at depths large against the lateral scale of the pattern; nearer to the plane the barrier varies from place to place.

## Planes close to the metal

Equations (3) and (4) do not use the bulk-like condition. With $Q=-AD$, so that $\partial/\partial Q=-(1/A)\,\partial/\partial D$, they give for any plane on the semiconductor side

$$\Delta\Phi_n=-\frac{eu}{A}\left(\frac{\partial F}{\partial D}\right)_{u=0}. \tag{10}$$

For a bulk-like plane $\partial F/\partial D=eZ^*/(\varepsilon_0\varepsilon_\infty)$, and (1) returns. For a plane within reach of the metal's electronic states, the force response has to be computed in the contact itself.

## Reading the shift from a supercell

In a periodic supercell the semiconductor, of thickness $L$, lies between two faces of the same metal. The two faces share one Fermi level, so the total potential difference between them cannot change. If one plane moves, its step $\Delta V$ from (7) is cancelled by a uniform field:

$$\Delta V-EL=0,\qquad E=\frac{\Delta V}{L}=\frac{eZ^*u}{\varepsilon_0\varepsilon_\infty AL}.$$

Here $L$ is counted between the effective screening planes of the metal faces. The free charge on the faces has the magnitude $A\varepsilon_0\varepsilon_\infty E=eZ^*u/L$ per cell. A sum of atomic charges near a face gives less, because it also contains bound charge of the semiconductor.

Beyond the moved plane the potential change is $\Delta V-Ez$, with $z$ counted from the left screening plane. A reading in the middle of the semiconductor, $z=L/2$, gives half the flat-band value. There are two remedies:

- Fit the linear part beyond the moved plane and extrapolate it to the left screening plane, where it equals $\Delta V$.
- In a mirror-symmetric cell, also move the mirror-image plane, so that each goes away from its own metal face by $u$. The two steps then have opposite signs along $z$, their sum is zero, and no field arises. The potential between the two planes shifts by the full $\Delta V$.

## A microscopic model contact

A small self-consistent model shows how large the factors in (1) can be and how fast a plane becomes bulk-like. Planes follow each other at 0.2 nm with $A=0.25$ nm². Each holds one cation and one anion per cell, with site energies $+2.5$ and $-2.5$ eV, core charge $+e$ on each site and two electrons per pair. Hopping connects cation and anion: 1.0 eV within a plane and 1.8 eV between neighbouring planes. The latter varies as the inverse square of the distance along $z$. There is no lateral dispersion.

The electrons interact at the Hartree level. Every site is a charged sheet with Gaussian smearing of 0.05 nm, plus an on-site repulsion of 1.0 eV per electron. The metal has the same geometry, but both its site energies are 0.6 eV. The stack has 24 metal and 36 semiconductor planes, and the electronic smearing is $kT=0.05$ eV.

The bulk quantities were computed without the contact. The Born charge comes from the Berry-phase polarization of the periodic crystal at zero macroscopic field, with all cations displaced by $\pm0.0005$ nm. The dielectric constant comes from the field inside a free semiconductor slab in an external field of 0.1 V/nm. The results are $Z^*=2.547$ and $\varepsilon_\infty=3.855$. Equation (1) then predicts

$$\frac{d\Phi_n}{du}=-\frac{18.095\times2.547}{3.855\times0.25}\ \text{eV/nm}=-47.8\ \text{eV/nm}.$$

In the contact, the cations of plane 12, counted from the metal, were moved by the same small steps. The conduction edge at plane 24 was read relative to $E_F$. The slope is again $-47.8$ eV/nm, and it differs from the prediction by about 0.001 % of its value. A stack of 34 metal and 44 semiconductor planes, with plane 16 moved, changes the slope by 0.0009 eV/nm.

The static charge of the cation is 0.65 $e$. Used in place of $Z^*$ it would give $-12.2$ eV/nm. The difference of 1.90 $e$ between Born and static charge is the part of the dipole due to electrons transferred between planes as the bond lengths change. Leaving out the screening would give $-184$ eV/nm.

With both metal site energies at $-0.6$ eV instead of $0.6$ eV, and the geometry held fixed, the barrier is 1.93 eV instead of 1.78 eV. A change of 1.2 eV in the metal thus moves the barrier by 0.15 eV, so the Fermi level is strongly pinned in this model. The metal slab has discrete levels: between 24 and 50 metal planes the barrier varies by about 0.006 eV and the difference between the two metals by about 0.01 eV. The slope for plane 12 remains $-47.8$ eV/nm, as expected for a dipole outside the pinning region.

Closer to the metal, for the metal with site energies of 0.6 eV, the slope relative to the prediction of (1) is:

| Plane | 1 | 2 | 3 | 4 | 6 |
|---|---|---|---|---|---|
| Ratio | 0.66 | 0.82 | 0.93 | 0.97 | 0.996 |

Equation (1) overestimates the shift of the first plane by half, and it is good to about 0.5 % at plane 6 and better beyond. The ratios depend on the metal: with site energies of $-0.6$ eV they are 0.62 for plane 1 and 0.995 for plane 6. The tails of metal states in the gap are a likely cause of the reduction, but the calculation does not isolate them.

At $u=\pm0.005$ nm the shift of plane 12 is smaller than the linear law by 0.07 %, and at $\pm0.01$ nm by 0.30 %. The deviation is the same for both signs for a reason of symmetry. Reflection through a bulk-like plane of this crystal changes $u$ into $-u$ and reverses the potential step, so the step is odd in $u$ and has no quadratic term. The first correction is cubic, which makes the relative deviation grow as $u^2$, in accord with the factor of about four between the two pairs.

## Example: silver on n-type InP(110)

Each (110) plane of InP holds one In and one P ion per lateral cell. The In ions of one such plane, about 1.5 nm from the metal, are displaced by 0.005 nm toward it. The inputs are rough typical values: lattice constant $a=0.59$ nm, $Z^*=2.5$ for In, $\varepsilon_\infty=9.6$ and an initial barrier of 0.5 eV. The cell area is

$$A=\frac{a^2}{\sqrt2}=\frac{(0.59\ \text{nm})^2}{1.414}=0.246\ \text{nm}^2 .$$

With $u=-0.005$ nm,

$$\Delta\Phi_n=-\frac{18.095\times2.5\times(-0.005)}{9.6\times0.246}\ \text{eV}=+0.096\ \text{eV}.$$

Each picometre (0.001 nm) contributes 0.019 eV. At 300 K, $kT=0.0259$ eV. With the prefactor and the bias held fixed and tunnelling neglected, the thermionic current changes by $\exp(-0.0957/0.0259)=0.025$, a reduction by a factor of about 40. In barriers computed from relaxed interface structures, a bulk-like plane counts to first order only through the normal position of its cations relative to its anions. For planes close to the metal, (10) applies to each ion, and a common move of both ions can also shift the barrier. By (9) the errors of these offsets add over the planes, so their sum must be good to about a picometre if an accuracy of 0.02 eV is wanted. An error common to both ions of a bulk-like plane does not matter to first order.

### Size of the neglected effects

Take a donor density $N=10^{17}$ cm$^{-3}$, an effective mass $m=0.08\,m_e$ and a static dielectric constant $\varepsilon_s=12.5$, again rough values.

- **Degeneracy.** The effective density of states $N_c=2(2\pi mkT/h^2)^{3/2}$ is $5.7\times10^{17}$ cm$^{-3}$. The ratio $N/N_c=0.18$ allows nondegenerate statistics as an estimate, and the bulk Fermi level lies $\xi=kT\ln(N_c/N)=0.045$ eV below $E_c$.
- **Depletion field.** At zero bias and in the depletion approximation, which is good to a few percent here, the field at the contact is $\mathcal E=\sqrt{2N(\Phi_n-\xi)/(\varepsilon_0\varepsilon_s)}$, with energies in joules. It rises from 0.115 to 0.126 MV/cm when the barrier rises. Over the 1.5 nm between metal and plane, this changes the potential drop by 0.0017 eV.
- **Breakdown.** The larger field is about a quarter of a rough breakdown field of 0.5 MV/cm.
- **Image force.** The lowering $e\sqrt{e\mathcal E/(4\pi\varepsilon_0\varepsilon_s)}$ is 0.036 eV before the displacement and grows by 0.0018 eV. An electron crosses this region in roughly 10 fs, faster than the lattice can respond, so $\varepsilon_\infty$ may be the better constant here; the lowering is then 0.041 eV and grows by 0.002 eV. The top of the barrier therefore rises by about 2 % less than (1) states. A move away from the metal acts differently. The image-force maximum lies about 1.5 nm from the metal, close to the moved plane, and such a move lowers the band edge only beyond the plane. The top of the barrier then hardly falls, but what stands above the lowered edge is only a spike about 1 nm thick and at most about 0.1 eV high. At 0.1 eV below the top of a barrier the wave function decays over $\hbar/\sqrt{2m\times0.1\ \text{eV}}=2.2$ nm, which is more than this thickness. Electrons therefore tunnel through the spike readily, and the current still rises strongly.
- **Tunnelling.** The characteristic energy $E_{00}=(e\hbar/2)\sqrt{N/(m\varepsilon_0\varepsilon_s)}$ is 0.0059 eV, or 0.23 $kT$. At this ratio a sizeable part of the current tunnels through the barrier just below its top. The factor of 40 above is thus a thermionic estimate. With quantum transmission through and above a one-dimensional barrier with these inputs, the reduction is nearer 25.
- **Following anions.** If the P ions of the same plane follow by an assumed 20 %, the shift falls from 0.096 to 0.077 eV. For the move toward the metal, this is the largest of the corrections to the shift in this list.

### The model beside a real contact

The displacement of 0.005 nm is a chosen value, not a computed relaxation of the Ag/InP interface. An assumption that can easily fail in a real contact is that one sublattice moves alone and equally in every cell. Neighbouring ions respond. If one plane were held at its new position and all other ions were free to relax, they would largely follow it, and most of the shift would be lost. The value of 0.096 eV therefore belongs to an offset of 0.005 nm between cations and anions that remains after relaxation. Steps, defects or intermixing also make the displacement vary laterally. A 20 % response of the P ions takes away 0.019 eV; if half of the In ions move, the mean shift is halved to 0.048 eV.

The distance at which a plane becomes bulk-like should not be taken over from the model crystal. Its gap is $2(2.5-0.65\times1.0)=3.7$ eV, where the on-site repulsion has reduced the bare splitting, while that of InP is roughly 1.3 eV. A smaller gap generally lets metal states reach deeper, so for planes within the first nanometre or so (10) should be evaluated for the actual interface. The absence of a quadratic term does carry over to bulk-like planes, because zinc-blende crystals have {110} mirror planes through the atoms. The size of the cubic term need not.
